\section*{Fermi-Level Pinning by EL2 in Semi-Insulating GaAs, part 1}

(Sections cited here and not found follow in the second part.)

\section{From defect counting to the Fermi level}

\subsection{What dimensions and symmetry fix}

Consider a crystal that contains \(N_{DD}\) deep donors per unit volume. Shallow acceptors have taken one electron from each of \(N_{\rm net}\) of them. Suppose that the donors do not interact and that free carriers are too few to matter in the charge balance. The position of the Fermi level \(E_F\) relative to the donor level \(E_{DD}\) is then an energy built from very few quantities. Moving the zero of energy cannot change it, so \(E_F\) and \(E_{DD}\) enter through their difference. The only other energy available is \(kT\). The two densities can enter through their ratio alone, because no other density or length is present. The remaining quantities are pure numbers, the spin degeneracies \(g_0\) and \(g_+\) of the neutral and ionized donor. Hence
\begin{equation}
E_F-E_{DD}=kT\,\Phi(\theta,\gamma),\qquad
\theta=\frac{N_{\rm net}}{N_{DD}},\qquad \gamma=\frac{g_+}{g_0}.
\label{eq:form}
\end{equation}

Two further arguments restrict \(\Phi\). First, a state with \(g\) spin arrangements of equal energy has its free energy lowered by \(kT\ln g\). The donor level is the free energy of the neutral centre minus that of the ionized one. Including degeneracy therefore replaces \(E_{DD}\) by \(E_{DD}-kT\ln g_0+kT\ln g_+=E_{DD}+kT\ln\gamma\), and
\begin{equation}
\Phi(\theta,\gamma)=\ln\gamma+\varphi(\theta).
\label{eq:split}
\end{equation}
Second, the same crystal can be described by holes instead of electrons. This reverses the sign of every energy and exchanges the roles of ionized and neutral centres, so that \(\theta\to1-\theta\) and \(\gamma\to1/\gamma\). Consequently
\begin{equation}
\varphi(1-\theta)=-\varphi(\theta),\qquad \varphi(1/2)=0.
\label{eq:odd}
\end{equation}
At half ionization the offset is thus \(kT\ln\gamma\), whatever the detailed form of \(\varphi\). The function itself has to come from counting.

\subsection{The centre and its levels}

EL2 is a native defect of GaAs associated with an arsenic atom on a gallium site. Arsenic has two more valence electrons than gallium, and the defect acts as a double donor. Its neutral state holds two electrons of opposite spin in one orbital, so \(g_0=1\). The singly ionized state holds one electron with either spin, so \(g_+=2\). The doubly ionized state holds none, and \(g_{++}=1\). For the first ionization this gives
\begin{equation}
\gamma=\frac{g_+}{g_0}=2 .
\label{eq:gamma}
\end{equation}
A hydrogenic shallow donor has one electron when neutral and none when ionized, which would give \(\gamma=1/2\).

The level \(E_{DD}\) is the change in free energy when one electron is added to a singly ionized centre, with spin degeneracy left out. It includes the response of the lattice vibrations and may depend on temperature. The level \(E_2\) is defined in the same way for adding an electron to a doubly ionized centre. Electron energies increase upward, \(E_c\) and \(E_v\) are the band edges, and \(E_g=E_c-E_v\).

The crystal also contains \(N_A\) shallow acceptors and \(N_D\) shallow donors. All defect densities are regarded as frozen in after growth. The crystal is dark and in thermal equilibrium, and its defects are distributed uniformly on average.

\subsection{Counting the arrangements}

Take \(M\) identical centres, of which \(m_j\) are in charge state \(j\) with degeneracy \(g_j\). The number of ways to choose which centre is in which state is \(M!/\prod_j m_j!\), and each centre in state \(j\) contributes a factor \(g_j\). The number of microstates is
\begin{equation}
W=M!\prod_j\frac{g_j^{m_j}}{m_j!}.
\label{eq:W}
\end{equation}
Now add one electron to a centre in state \(a\), which turns it into state \(b\). Then \(m_a\) falls by one and \(m_b\) rises by one. In the ratio of the new count \(W'\) to the old one, every other factor cancels:
\begin{equation}
\frac{W'}{W}
=\frac{g_b}{g_a}\,
\frac{m_a!}{(m_a-1)!}\,\frac{m_b!}{(m_b+1)!}
=\frac{g_b}{g_a}\,\frac{m_a}{m_b+1}.
\label{eq:ratioW}
\end{equation}
If \(E_{ab}\) is the level for this transition, the free energy of the set changes by \(E_{ab}-kT\ln(W'/W)\). In equilibrium this equals the free energy \(E_F\) given up by the rest of the crystal in supplying the electron:
\begin{equation}
E_F=E_{ab}-kT\ln\!\left[\frac{g_b}{g_a}\frac{m_a}{m_b+1}\right].
\label{eq:chem}
\end{equation}
For a macroscopic crystal the 1 beside \(m_b\) is negligible. Dividing both populations by the volume and solving for their ratio gives
\begin{equation}
\frac{N_b}{N_a}=\frac{g_b}{g_a}
\exp\!\left(\frac{E_F-E_{ab}}{kT}\right),
\label{eq:general}
\end{equation}
where \(b\) has one electron more than \(a\). A higher Fermi level favours the state with more electrons, which fixes the sign in the exponent.

For the first ionization of EL2, \(a\) is the ionized state and \(b\) the neutral one, so
\begin{equation}
\frac{N^0}{N^+}=\frac12
\exp\!\left(\frac{E_F-E_{DD}}{kT}\right).
\label{eq:el2}
\end{equation}
For the second ionization, \(a\) is the doubly ionized state and \(b\) the singly ionized one. Equation \eqref{eq:general} gives \(N^+/N^{++}=2\exp[(E_F-E_2)/kT]\), or
\begin{equation}
\frac{N^{++}}{N^+}=\frac12
\exp\!\left(\frac{E_2-E_F}{kT}\right).
\label{eq:el2second}
\end{equation}
The two factors of one half have the same origin: the singly ionized state is the one with a free spin.

\subsection{Charge neutrality}

In a uniform crystal the positive and negative charge densities are equal:
\begin{equation}
p+N_D^+ +N^+ +2N^{++}=n+N_A^- ,
\label{eq:neutral}
\end{equation}
where \(n\) and \(p\) are the electron and hole densities. The EL2 centres also satisfy
\begin{equation}
N^0+N^+ +N^{++}=N_{DD}.
\label{eq:conserve}
\end{equation}

The shallow levels follow from \eqref{eq:general} as well. A neutral shallow donor has two spin states. A neutral acceptor is given four states, because two valence bands, each with two spin states, meet at the band edge. With levels \(E_D\) and \(E_A\),
\begin{equation}
\frac{N_D^0}{N_D^+}=2e^{(E_F-E_D)/kT},\qquad
\frac{N_A^0}{N_A^-}=4e^{-(E_F-E_A)/kT}.
\label{eq:shallow}
\end{equation}
When \(E_F\) lies many \(kT\) below \(E_D\) and many \(kT\) above \(E_A\), both ratios are tiny. The shallow impurities are then fully ionized, and \eqref{eq:neutral} becomes
\begin{equation}
N^+ +2N^{++}=N_{\rm net}+n-p,\qquad
N_{\rm net}=N_A-N_D .
\label{eq:balance}
\end{equation}

The shallow donors surrender their electrons to the acceptors first, because this lowers the energy most. The acceptors left unsatisfied, \(N_{\rm net}\) per unit volume, take theirs from EL2. If
\begin{equation}
0<N_{\rm net}<N_{DD},\qquad
n,\ p,\ N^{++}\ll N_{\rm net}\ \text{and}\ N_{DD}-N_{\rm net},
\label{eq:conditions}
\end{equation}
equations \eqref{eq:balance} and \eqref{eq:conserve} reduce to
\begin{equation}
N^+=N_{\rm net},\qquad N^0=N_{DD}-N_{\rm net}.
\label{eq:populations}
\end{equation}
The first condition has two sides. EL2 must outnumber the net acceptors, and there must be net acceptors to ionize it. A crystal with abundant EL2 but an excess of shallow donors does not meet the condition.

\subsection{The position of the Fermi level}

Multiply \eqref{eq:el2} by 2, take the logarithm and multiply by \(kT\). The result is \(E_F-E_{DD}=kT\ln(2N^0/N^+)\). Inserting \eqref{eq:populations},
\begin{equation}
\boxed{\;
E_F=E_{DD}+kT\ln\!\left[
2\,\frac{N_{DD}-N_{\rm net}}{N_{\rm net}}\right].\;}
\label{eq:law}
\end{equation}
This has the form required by \eqref{eq:form} and \eqref{eq:split}, with \(\varphi=\ln[(1-\theta)/\theta]\). Replacing \(\theta\) by \(1-\theta\) inverts the fraction and changes the sign of the logarithm, in agreement with \eqref{eq:odd}.

The density ratio in the logarithm is that of neutral to ionized EL2. It is not \(N_{DD}/N_{\rm net}\), although the two are close when \(N_{\rm net}\ll N_{DD}\). The offset vanishes when \(2(1-\theta)=\theta\), that is, at \(\theta=2/3\). With less compensation the Fermi level lies above \(E_{DD}\), and with more it lies below.

Pinning means that \(E_F\) responds weakly to the doping. To find how weakly, differentiate \eqref{eq:law} at fixed \(N_{DD}\) and \(T\):
\begin{align}
\frac{dE_F}{dN_{\rm net}}
&=-kT\left[\frac1{N_{DD}-N_{\rm net}}+\frac1{N_{\rm net}}\right]
\nonumber\\
&=-\frac{kT\,N_{DD}}{N_{\rm net}(N_{DD}-N_{\rm net})}.
\label{eq:stiff}
\end{align}
The product in the denominator is largest at \(N_{\rm net}=N_{DD}/2\), where it equals \(N_{DD}^2/4\). The slope then has its smallest magnitude, \(4kT/N_{DD}\). The mechanism is that of a chemical buffer. With plenty of both charge states present, an added acceptor changes their ratio very little. Near either end of the range one state becomes scarce, and the same addition changes the ratio strongly.

\subsection{Carriers and resistivity}

For a parabolic conduction band of density-of-states mass \(m_n\), the density of states is \((2m_n/\hbar^2)^{3/2}\sqrt{E-E_c}/2\pi^2\). Because \(E_F\) lies far below \(E_c\), the Fermi function reduces to \(\exp[-(E-E_F)/kT]\). Setting \(x=(E-E_c)/kT\),
\begin{align}
n&=\frac1{2\pi^2}\left(\frac{2m_nkT}{\hbar^2}\right)^{3/2}
e^{-(E_c-E_F)/kT}\int_0^\infty\!\sqrt{x}\,e^{-x}dx
\nonumber\\
&=N_c\,e^{-(E_c-E_F)/kT},\qquad
N_c=2\left(\frac{m_nkT}{2\pi\hbar^2}\right)^{3/2}.
\label{eq:nboltz}
\end{align}
The integral equals \(\sqrt\pi/2\), and collecting the constants gives \(N_c\). The same calculation for holes gives \(p=N_v\exp[-(E_F-E_v)/kT]\). In the product \(np\) the Fermi level cancels:
\begin{equation}
np=N_cN_v\,e^{-E_g/kT}=n_i^2 .
\label{eq:mass}
\end{equation}

Write \(E_c-E_F=(E_c-E_{DD})-(E_F-E_{DD})\) in \eqref{eq:nboltz} and use \eqref{eq:law} for the second bracket. The exponential of the logarithm is its argument, so
\begin{equation}
n=2n_1\frac{N_{DD}-N_{\rm net}}{N_{\rm net}},\qquad
n_1=N_c\,e^{-(E_c-E_{DD})/kT}.
\label{eq:n}
\end{equation}
Equivalently, \(nN^+/N^0=2n_1\), the law of mass action for a neutral centre that splits into an ionized centre and a free electron. With mobilities \(\mu_n\) and \(\mu_p\), the resistivity is
\begin{equation}
\rho=\frac1{e(n\mu_n+p\mu_p)} .
\label{eq:rho}
\end{equation}

The Fermi level moves logarithmically, but the electron density follows the population ratio itself. A resistivity can therefore vary by a large factor while \(E_F\) remains within a few \(kT\) of EL2.

\subsection{What a thermal slope measures}

Suppose that the depth of EL2 falls linearly with temperature over the range of interest, \(E_c-E_{DD}=E_0-\alpha T\). Then the exponential in \(n_1\) is \(e^{\alpha/k}e^{-E_0/kT}\). Since \(N_c\propto T^{3/2}\) for a constant mass,
\begin{equation}
\ln\frac{n}{T^{3/2}}={\rm const}-\frac{E_0}{kT}.
\label{eq:slope}
\end{equation}
Plotted against \(1/kT\), this line has slope \(-E_0\). It gives the depth extrapolated linearly to zero temperature, not the depth at the temperature of measurement. The factors \(e^{\alpha/k}\), 2 and \(N^0/N^+\) all sit in the constant. The slope therefore cannot reveal the degeneracy, and the intercept contains it only in combination with the other two.

\section{Semi-insulating GaAs: numbers, limits and corrections}

\subsection{Symbols and results carried over}

The crystal has \(N_{DD}\) EL2 centres and a net density \(N_{\rm net}=N_A-N_D\) of shallow acceptors. The densities of neutral, singly and doubly ionized EL2 are \(N^0\), \(N^+\) and \(N^{++}\). The levels for the first and second ionization are \(E_{DD}\) and \(E_2\). Under the conditions \eqref{eq:conditions}, \(N^+=N_{\rm net}\) and \(N^0=N_{DD}-N_{\rm net}\). The Fermi level is then given by \eqref{eq:law}, the electron density by \eqref{eq:n}, the hole density by \(p=n_i^2/n\), and the resistivity by \eqref{eq:rho}.

These results will be compared with a numerical solution of the neutrality condition \eqref{eq:neutral}, called the full balance below. It keeps Fermi--Dirac statistics in parabolic bands, all three charge states of EL2, and partial ionization of the shallow levels. It still treats the charge as uniform.

Counting the charge states of EL2 and requiring neutrality has given the Fermi level, its weak response to doping, and the carrier densities and resistivity that follow. It remains to put in numbers for semi-insulating GaAs, compare the results with the full balance, and examine where the pinning ends and which corrections matter.
